# When Cahn's Solute Drag Allows a Grain Boundary to Jump: a program that tests the result

```python
# Result under test: for the drag pressure P(v) = v/M + a*C*v/(1 + b^2 v^2)
# the speed v can jump only if k = a*C*M exceeds 8.
# P driving pressure, v boundary speed, M intrinsic mobility, C solute atomic
# fraction, a and b drag coefficients. Scaled: u = b*v, p = b*M*P.
# Wedge well: depth E0, half-width delta, solute diffusivity D, w = v*delta/D.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar


def scaled_pressure(u, k):
    return u + k * u / (1 + u**2)


def steady_speeds(p, k):
    return np.roots([1.0, -p, 1.0 + k, -p])


def turning_speeds(k):
    root = np.sqrt(k * (k - 8))
    return np.sqrt((k - 2 - root) / 2), np.sqrt((k - 2 + root) / 2)


# ---- threshold found from the raw curve by a monotonicity search ----
u_grid = np.linspace(0, 20, 20001)
low, high = 1.0, 30.0
for _ in range(45):
    middle = 0.5 * (low + high)
    if np.any(np.diff(scaled_pressure(u_grid, middle)) < 0):
        high = middle
    else:
        low = middle
k_threshold = 0.5 * (low + high)
assert abs(k_threshold - 8) < 1e-4
# at k = 8 the three steady speeds merge (a triple root is ill-conditioned)
assert np.max(np.abs(steady_speeds(3 * np.sqrt(3), 8.0) - np.sqrt(3))) < 1e-3

# ---- rough parameters: dilute solute in lead, annealed hot ----
T = 573.0
kT = const.k * T
E0_eV = 0.10
delta = 0.5e-9
D = 1e-14
site_density = 3.3e28
M = 3e-9
C = 2e-4
gamma_boundary, gamma_surface, thickness = 0.2, 0.6, 1e-6
depth = E0_eV * const.e / kT


def slow_coefficient(e):
    # 4 * integral of sinh^2(E/2kT) over the well, lengths in delta
    return 8 * quad(lambda y: np.sinh(e * y / 2)**2, 0, 1)[0]


A = slow_coefficient(depth)
fast_coefficient = 2 * depth**2


def drag_a(diffusivity):
    return site_density * kT * A * delta / diffusivity


a = drag_a(D)
b = np.sqrt(A / fast_coefficient) * delta / D
k = a * C * M
C_star = 8 / (a * M)
assert k > 8


def pressure(v):
    return v / M + a * C * v / (1 + b**2 * v**2)


# ---- turning points: formula against numerical extremization in SI ----
u1, u2 = turning_speeds(k)
v1, v2 = u1 / b, u2 / b
v_inflection = np.sqrt(3) / b
options = {"xatol": 1e-8}
top = minimize_scalar(lambda s: -pressure(s * 1e-6), method="bounded",
                      bounds=(0.0, v_inflection * 1e6), options=options)
bottom = minimize_scalar(lambda s: pressure(s * 1e-6), method="bounded",
                         bounds=(v_inflection * 1e6, 100e6 / b),
                         options=options)
assert abs(top.x * 1e-6 / v1 - 1) < 1e-5
assert abs(bottom.x * 1e-6 / v2 - 1) < 1e-5
P_up, P_down = pressure(v1), pressure(v2)

# ---- landing speeds: formula against the roots of the steady equation ----
landing = []
for u_turn in (u1, u2):
    roots = steady_speeds(scaled_pressure(u_turn, k), k)
    other = roots[np.argmax(np.abs(roots - u_turn))].real
    formula = 2 * u_turn / (u_turn**2 - 1)
    assert abs(formula / other - 1) < 1e-6
    landing.append(formula / b)


# ---- slow ramps with a drag that relaxes to its steady value ----
def ramp(k_value, p_start, p_end, rate=1e-4):
    duration = abs(p_end - p_start) / rate

    def p_of(t):
        return p_start + (p_end - p_start) * t / duration

    def rhs(t, g):
        u = p_of(t) - g
        return k_value * u / (1 + u**2) - g

    roots = steady_speeds(p_start, k_value)
    u_start = roots[np.argmin(np.abs(roots.imag))].real
    times = np.linspace(0, duration, 8001)
    run = solve_ivp(rhs, (0, duration), [p_start - u_start], method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10,
                    max_step=duration / 4000)
    assert run.success
    return p_of(times), p_of(times) - run.y[0]


p1, p2 = scaled_pressure(u1, k), scaled_pressure(u2, k)
p_rise, u_rise = ramp(k, 0.9 * p2, 1.1 * p1)
p_fall, u_fall = ramp(k, 1.1 * p1, 0.9 * p2)
ramp_up = p_rise[np.argmax(u_rise > np.sqrt(3))]
ramp_down = p_fall[np.argmax(u_fall < np.sqrt(3))]
# finite ramp rate delays each jump slightly
assert abs(ramp_up / p1 - 1) < 0.003
assert abs(ramp_down / p2 - 1) < 0.003
gap_above = np.max(np.abs(u_rise - u_fall[::-1]))
k_below = 7.0
_, u_rise7 = ramp(k_below, 3.0, 8.0)
_, u_fall7 = ramp(k_below, 8.0, 3.0)
gap_below = np.max(np.abs(u_rise7 - u_fall7[::-1]))
assert gap_below < 0.03 and gap_above > 1


# ---- drag of the full steady solute profile in the wedge well ----
def full_drag(w, e):
    # drag pressure / (site_density * kT * C)
    left, right = w - e, w + e
    mean_l = -np.expm1(-left) / left
    mean_r = -np.expm1(-right) / right
    centre = np.exp(-left) + w * mean_l
    sum_l = mean_l + w * (1 - mean_l) / left
    sum_r = centre * mean_r + w * (1 - mean_r) / right
    return e * (sum_l - sum_r)


def integrated_drag(w, e):
    state = [1.0, 0.0]
    for slope in (-e, e):
        run = solve_ivp(lambda s, y: [-(w + slope) * y[0] + w,
                                      -slope * y[0]],
                        (0, 1), state, rtol=1e-10, atol=1e-12)
        state = run.y[:, -1]
    return state[1]


for w_test in (0.5, 3.0, 12.0):
    ratio = full_drag(w_test, depth) / integrated_drag(w_test, depth)
    assert abs(ratio - 1) < 1e-7
assert abs(full_drag(1e-4, depth) / (1e-4 * A) - 1) < 1e-3
assert abs(full_drag(1e4, depth) * 1e4 / fast_coefficient - 1) < 1e-3


def full_threshold(e, points=12001):
    w = np.linspace(0.05, 60, points)
    slope = np.gradient(full_drag(w, e), w)
    return slow_coefficient(e) / np.max(-slope)


k_full = full_threshold(depth)
mesh_shift = abs(full_threshold(depth, 6001) - k_full)
assert mesh_shift < 1e-3 * k_full
w = np.linspace(0.05, 60, 12001)
P_full = site_density * kT * C * (w * A / k + full_drag(w, depth))
turns = np.where(np.diff(np.sign(np.diff(P_full))) != 0)[0] + 1
assert len(turns) == 2


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("threshold of aCM from monotonicity search", k_threshold)
show("temperature", T, "K")
show("thermal energy kT", kT / const.e, "eV")
show("well depth E0", E0_eV, "eV")
show("E0/kT", depth)
show("well half-width", delta * 1e9, "nm")
show("solute diffusivity D", D, "m^2/s")
show("site density", site_density * 1e-27, "nm^-3")
show("intrinsic mobility M", M, "m/(s Pa)")
show("solute content C", C * 1e6, "ppm")
show("slow-limit integral A", A)
show("drag coefficient a", a, "Pa s/m")
show("drag coefficient b", b, "s/m")
show("k = aCM", k)
show("critical solute content C*", C_star * 1e6, "ppm")
show("inflection speed sqrt(3)/b", v_inflection * 1e6, "um/s")
show("inflection pressure at C*", 3 * np.sqrt(3) / (b * M) / 1e6, "MPa")
show("scaled turning speed, lower", u1)
show("scaled turning speed, upper", u2)
show("upward jump pressure", P_up / 1e6, "MPa")
show("speed before upward jump", v1 * 1e6, "um/s")
show("speed after upward jump", landing[0] * 1e6, "um/s")
show("upward speed ratio", landing[0] / v1)
show("downward jump pressure", P_down / 1e6, "MPa")
show("speed before downward jump", v2 * 1e6, "um/s")
show("speed after downward jump", landing[1] * 1e6, "um/s")
show("downward speed ratio", landing[1] / v2)
show("ramp test, upward jump p / formula", ramp_up / p1)
show("ramp test, downward jump p / formula", ramp_down / p2)
show("largest rise-fall gap in bv, example k", gap_above)
show("k of ramp below threshold", k_below)
show("largest rise-fall gap in bv, that k", gap_below)
show("full-profile threshold of aCM", k_full)
show("its shift on halving the mesh density", mesh_shift)
show("full-profile critical content", k_full / (a * M) * 1e6, "ppm")
for e_other in (0.02, 0.15):
    show(f"full-profile threshold of aCM, E0 = {e_other} eV",
         full_threshold(e_other * const.e / kT))
show("full-profile upward jump pressure", P_full[turns[0]] / 1e6, "MPa")
show("full-profile downward jump pressure", P_full[turns[1]] / 1e6, "MPa")
show("full-profile speed before upward jump",
     w[turns[0]] * D / delta * 1e6, "um/s")
show("full-profile speed before downward jump",
     w[turns[1]] * D / delta * 1e6, "um/s")
show("site filling at well bottom, at rest", C * np.exp(depth))
show("C* if D is ten times larger", 8 / (drag_a(10 * D) * M) * 1e6, "ppm")
show("diffusion time delta^2/D", delta**2 / D * 1e6, "us")
show("boundary energy (rough)", gamma_boundary, "J/m^2")
show("surface energy (rough)", gamma_surface, "J/m^2")
show("radius of curvature at upward jump",
     gamma_boundary / P_up * 1e6, "um")
show("radius of curvature at downward jump",
     gamma_boundary / P_down * 1e6, "um")
show("film thickness", thickness * 1e6, "um")
show("pinning pressure, grooves formed by evaporation",
     gamma_boundary**2 / (gamma_surface * thickness) / 1e6, "MPa")
print("all good")
```

Running it gives:

```
threshold of aCM from monotonicity search: 8
temperature: 573 K
thermal energy kT: 0.04938 eV
well depth E0: 0.1 eV
E0/kT: 2.025
well half-width: 0.5 nm
solute diffusivity D: 1e-14 m^2/s
site density: 33 nm^-3
intrinsic mobility M: 3e-09 m/(s Pa)
solute content C: 200 ppm
slow-limit integral A: 3.353
drag coefficient a: 4.377e+13 Pa s/m
drag coefficient b: 3.197e+04 s/m
k = aCM: 26.26
critical solute content C*: 60.93 ppm
inflection speed sqrt(3)/b: 54.18 um/s
inflection pressure at C*: 0.05418 MPa
scaled turning speed, lower: 1.087
scaled turning speed, upper: 4.804
upward jump pressure: 0.1478 MPa
speed before upward jump: 34 um/s
speed after upward jump: 375.3 um/s
upward speed ratio: 11.04
downward jump pressure: 0.1047 MPa
speed before downward jump: 150.3 um/s
speed after downward jump: 13.61 um/s
downward speed ratio: 0.09058
ramp test, upward jump p / formula: 1
ramp test, downward jump p / formula: 0.9991
largest rise-fall gap in bv, example k: 10.95
k of ramp below threshold: 7
largest rise-fall gap in bv, that k: 0.01119
full-profile threshold of aCM: 15.48
its shift on halving the mesh density: 8.538e-05
full-profile critical content: 117.9 ppm
full-profile threshold of aCM, E0 = 0.02 eV: 17.15
full-profile threshold of aCM, E0 = 0.15 eV: 13.79
full-profile upward jump pressure: 0.1088 MPa
full-profile downward jump pressure: 0.09724 MPa
full-profile speed before upward jump: 43.56 um/s
full-profile speed before downward jump: 128 um/s
site filling at well bottom, at rest: 0.001516
C* if D is ten times larger: 609.3 ppm
diffusion time delta^2/D: 25 us
boundary energy (rough): 0.2 J/m^2
surface energy (rough): 0.6 J/m^2
radius of curvature at upward jump: 1.353 um
radius of curvature at downward jump: 1.91 um
film thickness: 1 um
pinning pressure, grooves formed by evaporation: 0.06667 MPa
all good
```
